**Entropy of one softened spring in a ring: finite size and limit**

For a ring of N equal masses with springs k, one of them changed to k', the classical vibrational entropy changes by −(kB/2) ln[k'/k + (1 − k'/k)/N], which tends to (kB/2) ln(k/k') for an infinite ring with k' > 0. Here kB is the Boltzmann constant, and the uniform translation is left out. The program asserts the finite-size formula against diagonalization of rings with soft, cut, stiff and slightly negative springs, and against a configurational integral for three masses. It also asserts the stability limit, the leading 1/N error, the thermal stretch of the soft bond, the leading quantum correction, the leading anharmonic excess entropy of a single bond at zero tension, and the corresponding formula for periodic fcc cells. For k = 40 N/m and k' = 20 N/m the output gives 0.3222 kB at N = 20 and 0.3466 kB for the infinite ring, and 50 masses are needed for a size error below 0.01 kB. One equally softened bond in an infinite fcc crystal gives 0.1438 kB. The anharmonic shift of 0.0036 kB is for bonds at zero tension, not for a ring of fixed length. It is also a difference of two nearly equal terms from a truncated potential, so it is not a reliable bound on anharmonic effects.

## Program and output

```python
"""
Result under test: a ring of N equal masses m with springs k, one of which is
changed to k' = r*k, has the classical vibrational entropy change
    dS = -(kB/2) * ln( r + (1 - r)/N )  ->  (kB/2) * ln(k/k')  for N -> infinity,
with the uniform translation left out. Entropies in the code are in units of kB.
Also sized: quantum statistics, anharmonic bonds, and a three-dimensional lattice.
"""
import math
import itertools
import numpy as np
from scipy import constants as const


def ring_matrix(n, r):
    """Force-constant matrix in units of k; the last bond has stiffness r."""
    matrix = np.zeros((n, n))
    for i in range(n):
        stretch = np.zeros(n)
        stretch[i] -= 1.0
        stretch[(i + 1) % n] += 1.0
        matrix += (r if i == n - 1 else 1.0) * np.outer(stretch, stretch)
    return matrix


def nonzero_modes(n, r):
    """Squared frequencies in units of k/m, without the translation."""
    values = np.linalg.eigvalsh(ring_matrix(n, r))
    zero = np.argmin(np.abs(values))
    assert abs(values[zero]) < 1e-10
    return np.delete(values, zero)


def entropy_from_modes(n, r):
    return -0.5 * np.sum(np.log(nonzero_modes(n, r) / nonzero_modes(n, 1.0)))


def entropy_formula(n, r):
    return -0.5 * math.log(r + (1.0 - r) / n)


# Finite-size formula against diagonalization: soft, cut, stiff, slightly negative
for n in (2, 3, 4, 7, 20, 101):
    for r in (0.5, 0.1, 0.0, 3.0, -0.5 / (n - 1)):
        assert abs(entropy_from_modes(n, r) - entropy_formula(n, r)) < 1e-8

# Stability limit r = -1/(N-1)
for n in (5, 20):
    assert np.linalg.eigvalsh(ring_matrix(n, -0.9 / (n - 1)))[0] > -1e-10
    assert np.linalg.eigvalsh(ring_matrix(n, -1.1 / (n - 1)))[0] < -1e-5


# Entropy from its definition for three masses: one mass pinned, kBT = k = 1
def configurational_entropy(r):
    axis = np.linspace(-12.0, 12.0, 241)
    u1, u2 = np.meshgrid(axis, axis, indexing="ij")
    energy = 0.5 * (u1**2 + (u2 - u1)**2 + r * u2**2)
    weight = np.exp(-energy)
    total = weight.sum()
    mean_energy = (weight * energy).sum() / total
    return math.log(total * (axis[1] - axis[0])**2) + mean_energy, mean_energy


s_soft3, e_soft3 = configurational_entropy(0.5)
s_host3, e_host3 = configurational_entropy(1.0)
ds_integral3 = s_soft3 - s_host3
assert abs(ds_integral3 - entropy_formula(3, 0.5)) < 1e-8
assert abs(e_soft3 - e_host3) < 1e-8

# Worked example
kB, hbar = const.k, const.hbar
mass_u, k_host, k_soft, temperature, n_ring = 27.0, 40.0, 20.0, 600.0, 20
morse_inverse_length = 12.0e9
mass = mass_u * const.atomic_mass
ratio = k_soft / k_host
thermal = kB * temperature
ds_ring = entropy_from_modes(n_ring, ratio)
ds_infinite = 0.5 * math.log(k_host / k_soft)
assert abs(entropy_from_modes(800, ratio) - ds_infinite) < 1e-3
size_error = ds_ring - ds_infinite
size_error_leading = -(k_host / k_soft - 1.0) / (2 * n_ring)
assert abs(size_error / size_error_leading - 1.0) < 0.05
error_800 = entropy_from_modes(800, ratio) - ds_infinite
assert abs(error_800 * 1600 / (1.0 - k_host / k_soft) - 1.0) < 2e-3

# Smallest ring with a size error below 0.01 kB
target = 0.01
n_needed = math.ceil((k_host / k_soft - 1.0) / (math.exp(2 * target) - 1.0))
assert abs(entropy_from_modes(n_needed, ratio) - ds_infinite) < target
assert abs(entropy_from_modes(n_needed - 1, ratio) - ds_infinite) > target


# For this softened spring the largest contribution of a single mode falls as 1/N
def largest_mode_share(n):
    return np.max(-0.5 * np.log(nonzero_modes(n, ratio) / nonzero_modes(n, 1.0)))


share_100, share_400 = largest_mode_share(100), largest_mode_share(400)
assert 0.2 < share_400 / share_100 < 0.3

# Thermal stretch of the soft bond
bond = np.zeros(n_ring)
bond[0], bond[-1] = 1.0, -1.0
variance = thermal / k_host * (
    bond @ np.linalg.pinv(ring_matrix(n_ring, ratio), rcond=1e-10) @ bond)
compliance_sum = (n_ring - 1) / k_host + 1.0 / k_soft
variance_formula = thermal / k_soft * (1.0 - 1.0 / (k_soft * compliance_sum))
assert abs(variance / variance_formula - 1.0) < 1e-9


# Quantum statistics: full harmonic mode entropies
def quantum_change(temp):
    def entropy(r):
        omega = np.sqrt(nonzero_modes(n_ring, r) * k_host / mass)
        x = hbar * omega / (kB * temp)
        return np.sum(x / np.expm1(x) - np.log(-np.expm1(-x)))
    return entropy(ratio) - entropy(1.0)


def quantum_leading(temp):
    return -(hbar / (kB * temp))**2 * (k_host - k_soft) / (12 * mass)


quantum_shift = quantum_change(temperature) - ds_ring
quantum_shift_300 = quantum_change(300.0) - ds_ring
assert abs(quantum_shift / quantum_leading(temperature) - 1.0) < 0.05
assert abs((quantum_change(2400.0) - ds_ring) / quantum_leading(2400.0) - 1) < 3e-3


# Anharmonic bond at zero tension: Morse potential to fourth order, e2 = a^2 kBT / k
def anharmonic_excess(e2):
    y = np.linspace(-14.0, 14.0, 28001)
    e = math.sqrt(e2)
    v = 0.5 * y**2 - 0.5 * e * y**3 + 7.0 * e2 * y**4 / 24.0
    weight = np.exp(-v)
    z = weight.sum() * (y[1] - y[0])
    mean_v = (weight * v).sum() / weight.sum()
    return math.log(z) + mean_v - 0.5 * math.log(2 * math.pi) - 0.5


assert abs(anharmonic_excess(1e-4) / 2e-4 - 1.0) < 0.01
e2_soft = morse_inverse_length**2 * thermal / k_soft
e2_host = morse_inverse_length**2 * thermal / k_host
excess_soft, excess_host = anharmonic_excess(e2_soft), anharmonic_excess(e2_host)
anharmonic_shift = excess_soft - excess_host


# Three dimensions: periodic fcc cell with nearest-neighbour central springs
def fcc_entropy(cells, r):
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / math.sqrt(2)
    offsets = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, -1, 0), (0, 1, -1), (-1, 0, 1)]
    sites = list(itertools.product(range(cells), repeat=3))
    index = {site: i for i, site in enumerate(sites)}
    rows = []
    for site in sites:
        for offset in offsets:
            other = tuple((s + o) % cells for s, o in zip(site, offset))
            direction = np.array(offset) @ primitive
            row = np.zeros(3 * len(sites))
            row[3 * index[site]:3 * index[site] + 3] -= direction
            row[3 * index[other]:3 * index[other] + 3] += direction
            rows.append(row)
    stretch = np.array(rows)
    host = stretch.T @ stretch
    soft = host - (1.0 - r) * np.outer(stretch[0], stretch[0])
    w_host, w_soft = np.linalg.eigvalsh(host), np.linalg.eigvalsh(soft)
    for w in (w_host, w_soft):
        assert np.max(np.abs(w[:3])) < 1e-9 and w[3] > 1e-3
    return -0.5 * np.sum(np.log(w_soft[3:] / w_host[3:]))


fcc_results = {}
for cells in (3, 4):
    atoms = cells**3
    fcc_results[atoms] = fcc_entropy(cells, ratio)
    expected = -0.5 * math.log(1.0 - (1.0 - ratio) * (atoms - 1) / (2 * atoms))
    assert abs(fcc_results[atoms] - expected) < 1e-8
fcc_infinite = -0.5 * math.log(1.0 - (1.0 - ratio) / 2.0)
assert abs(fcc_results[64] - fcc_infinite) < abs(fcc_results[27] - fcc_infinite)

omega_top = math.sqrt(nonzero_modes(n_ring, 1.0).max() * k_host / mass)
print(f"Mass: {mass_u:.0f} u")
print(f"Host spring k: {k_host:.0f} N/m")
print(f"Soft spring k': {k_soft:.0f} N/m")
print(f"Temperature: {temperature:.0f} K")
print(f"Ring size N: {n_ring} masses")
print(f"Highest host frequency: {omega_top / (2 * math.pi) / 1e12:.2f} THz")
print(f"Determinant ratio, N = {n_ring}: {math.exp(-2 * ds_ring):.4f} (no unit)")
for n in (4, 10, 20, 100):
    print(f"Entropy change from modes, N = {n}: {entropy_from_modes(n, ratio):.4f} kB")
print(f"Entropy change, infinite ring: {ds_infinite:.4f} kB")
print(f"Same, converted: {ds_infinite * kB / const.e * 1e6:.2f} microeV/K")
print(f"Size error, N = {n_ring}: {size_error:.4f} kB")
print(f"Size error, leading 1/N term: {size_error_leading:.4f} kB")
print(f"Smallest N with size error below {target} kB: {n_needed} masses")
print(f"Population factor, N = {n_ring}: {math.exp(ds_ring):.4f} (no unit)")
print(f"Population factor, infinite ring: {math.exp(ds_infinite):.4f} (no unit)")
print(f"T*dS, infinite ring: {thermal * ds_infinite / const.e * 1e3:.2f} meV")
print(f"Cut spring, N = {n_ring}: {entropy_from_modes(n_ring, 0.0):.4f} kB")
print(f"Three masses, configurational integral: {ds_integral3:.4f} kB")
print(f"Largest single-mode share, N = 100: {share_100:.5f} kB")
print(f"Largest single-mode share, N = 400: {share_400:.5f} kB")
print(f"Rms stretch of soft bond, N = {n_ring}: {math.sqrt(variance) * 1e9:.4f} nm")
print(f"Quantum shift at {temperature:.0f} K, N = {n_ring}: {quantum_shift:.5f} kB")
print(f"Quantum shift, leading term: {quantum_leading(temperature):.5f} kB")
print(f"Quantum shift at 300 K, N = {n_ring}: {quantum_shift_300:.5f} kB")
print(f"Morse inverse length a: {morse_inverse_length / 1e9:.0f} 1/nm")
print(f"a^2 kBT/k', soft bond: {e2_soft:.4f} (no unit)")
print(f"Anharmonic excess, soft bond: {excess_soft:.4f} kB")
print(f"Anharmonic excess, host bond: {excess_host:.4f} kB")
print(f"Anharmonic shift of entropy change, zero tension: {anharmonic_shift:.4f} kB")
for atoms, value in fcc_results.items():
    print(f"One soft bond in fcc cell of {atoms} atoms: {value:.4f} kB")
print(f"One soft bond in infinite fcc crystal: {fcc_infinite:.4f} kB")
print("verified")
```

Running it gives:

```
Mass: 27 u
Host spring k: 40 N/m
Soft spring k': 20 N/m
Temperature: 600 K
Ring size N: 20 masses
Highest host frequency: 9.51 THz
Determinant ratio, N = 20: 0.5250 (no unit)
Entropy change from modes, N = 4: 0.2350 kB
Entropy change from modes, N = 10: 0.2989 kB
Entropy change from modes, N = 20: 0.3222 kB
Entropy change from modes, N = 100: 0.3416 kB
Entropy change, infinite ring: 0.3466 kB
Same, converted: 29.87 microeV/K
Size error, N = 20: -0.0244 kB
Size error, leading 1/N term: -0.0250 kB
Smallest N with size error below 0.01 kB: 50 masses
Population factor, N = 20: 1.3801 (no unit)
Population factor, infinite ring: 1.4142 (no unit)
T*dS, infinite ring: 17.92 meV
Cut spring, N = 20: 1.4979 kB
Three masses, configurational integral: 0.2027 kB
Largest single-mode share, N = 100: 0.00995 kB
Largest single-mode share, N = 400: 0.00250 kB
Rms stretch of soft bond, N = 20: 0.0194 nm
Quantum shift at 600 K, N = 20: -0.00592 kB
Quantum shift, leading term: -0.00602 kB
Quantum shift at 300 K, N = 20: -0.02247 kB
Morse inverse length a: 12 1/nm
a^2 kBT/k', soft bond: 0.0596 (no unit)
Anharmonic excess, soft bond: 0.0448 kB
Anharmonic excess, host bond: 0.0411 kB
Anharmonic shift of entropy change, zero tension: 0.0036 kB
One soft bond in fcc cell of 27 atoms: 0.1377 kB
One soft bond in fcc cell of 64 atoms: 0.1412 kB
One soft bond in infinite fcc crystal: 0.1438 kB
verified
```
